Viscosity and Momentum-Relaxing Time from Two No-Slip Channel Resistances

**Problem**

Two straight channels are cut from the same two-dimensional electron gas. Their widths are W₁ = 3.0 µm and W₂ = 12.0 µm, and in each the voltage probes are L = 60 µm apart. The sheet density is n = 3.00×10¹¹ cm⁻² and the effective mass is m = 0.067 electron masses. The resistances between the probes, which contain no contact resistance, are

R₁ = 1106 Ω, R₂ = 121.2 Ω.

These are synthetic data. They were generated from a steady viscous flow that loses momentum at the rate 1/τ and stands still at both walls. Find the kinematic viscosity ν and the momentum-relaxing time τ.

Then find their errors. Each resistance has an independent error of 1 %, and the density has an error of 1 %. Both widths share one unknown offset of 0.05 µm, as happens when the same process shifts the edges of both channels. All errors are standard deviations.

**A tempting solution**

Without viscosity the resistance is mL/(ne²τW). Without momentum relaxation the flow is a parabola, and the resistance is 12mνL/(ne²W³). Two causes of resistance suggest a sum. Define the effective relaxation rate of channel i,

Γᵢ = (ne²/m) RᵢWᵢ/L,

and write

Γᵢ = 1/τ + 12ν/Wᵢ² (tempting, but wrong).

With m/(ne²) = 792.54 Ω ps, the data give

Γ₁ = (1106 × 3/60)/792.54 = 0.06978 ps⁻¹,
Γ₂ = (121.2 × 12/60)/792.54 = 0.03059 ps⁻¹.

Subtraction removes 1/τ. Since 12/W₁² − 12/W₂² = 1.3333 − 0.0833 = 1.25 µm⁻²,

ν = (0.06978 − 0.03059)/1.25 = 0.0314 µm²/ps = 0.0314 m²/s,
1/τ = 0.03059 − 0.0833 × 0.0314 = 0.0280 ps⁻¹, so τ ≈ 35.7 ps.

Both values are positive and plausible, and two equations for two unknowns leave no misfit to raise suspicion.

**Where it fails**

The sum takes each term from a different velocity profile: 1/τ from a flat one, 12ν/W² from a parabola. The electrons have one profile, and it must serve both processes.

Let y run across the channel from −W/2 to W/2, and let u(y) be the drift speed. Let a = eE/m be the acceleration by the field, counted positive along the electron flow. The flow is uniform along the channel, so the convective term of the momentum equation vanishes, and

νu″ − u/τ + a = 0, u(±W/2) = 0.

Multiply by u and integrate over the width. Integration by parts turns ∫uu″dy into −∫u′²dy, because u vanishes at the walls. With ū the mean of u,

ν∫u′²dy + (1/τ)∫u²dy = aWū.

The current is I = neWū and the voltage is V = EL = maL/e, so R = maL/(ne²Wū), which means Γ = a/ū. Hence

Γ = [ν∫u′²dy + (1/τ)∫u²dy]/(Wū²).

The true flow minimizes the bracket at fixed ū: setting its variation to zero, with a multiplier for the constraint, returns the flow equation, and the bracket is a convex function of the profile. The minimum of a sum is at least the sum of the separate minima. Those are 12ν/W², reached by the parabola, and 1/τ, reached by the flat profile. No profile reaches both, so for finite ν and τ

Γ > 1/τ + 12ν/W².

The tempting formula underestimates the resistance for given ν and τ. The remedy is to solve for the actual profile.

**The Stokes-Ohm resistance**

Let D = √(ντ), the distance over which momentum diffuses before it is lost. The constant aτ solves the flow equation, and the even solution without the drive is cosh(y/D). The walls fix its amplitude:

u(y) = aτ[1 − cosh(y/D)/cosh x], x = W/(2D).

The mean of cosh(y/D) over the width is (2D/W) sinh x = sinh x/x. Therefore

ū = aτF(x), F(x) = 1 − tanh x/x,

and R = maL/(ne²Wū) becomes

R = (m/(ne²τ)) (L/W)/F(x).

For a wide channel, tanh x → 1 and F → 1 − 1/x. The walls then slow a layer of thickness D on each side, and Ohm's law holds in between. For a narrow channel, tanh x = x − x³/3 + 2x⁵/15 − …, so

F = (x²/3)(1 − 2x²/5 + …),
1/F = 3/x² + 6/5 + ….

Since 12ντ/W² = 3/x², the tempting sum corresponds to 1/F = 1 + 3/x². Its leading narrow term is right, but the next is 1 where 6/5 belongs: a parabolic flow has a mean square 6/5 times its squared mean, and so dissipates more power through momentum relaxation than a flat flow with the same current. In a wide channel the sum predicts a correction 3/x² where the true one is 1/x.

**Inverting the two readings**

Form the ratio in which m, n, L and the prefactor 1/τ cancel:

q = R₁W₁/(R₂W₂) = F(x₂)/F(x₁), xᵢ = Wᵢ/(2D).

It contains one unknown, D. Whether it has one solution depends on the logarithmic slope of F,

g(x) = d ln F/d ln x = xF′/F = (tanh x/x − 1/cosh²x)/(1 − tanh x/x).

Multiply numerator and denominator by x cosh²x and use the double-angle formulas. With z = 2x,

g = (sinh z − z)/[(z/2)(1 + cosh z) − sinh z].

Expand both in powers of z. The numerator is the sum over k ≥ 1 of pₖ = z²ᵏ⁺¹/(2k+1)!. In the denominator the terms linear in z cancel, and the coefficient of z²ᵏ⁺¹ is

1/[2(2k)!] − 1/(2k+1)! = [(2k+1)/2 − 1]/(2k+1)! = (k − 1/2)/(2k+1)!.

So, with averages taken with weights proportional to pₖ,

1/g = ⟨k⟩ − 1/2.

Because d ln pₖ/d ln z = 2k + 1,

d(1/g)/d ln x = ⟨k(2k+1)⟩ − ⟨k⟩⟨2k+1⟩ = 2(⟨k²⟩ − ⟨k⟩²) > 0.

Thus g falls steadily. As x → 0 the term k = 1 dominates and g → 2; as x → ∞, ⟨k⟩ grows without limit and g → 0.

Each xᵢ is proportional to 1/D, so

d ln q/d ln D = g(x₁) − g(x₂) > 0 for W₁ < W₂.

The ratio rises from 1 at D → 0 to (W₂/W₁)² at D → ∞. A finite positive pair (ν, τ) exists, and is unique, if and only if

1 < q < (W₂/W₁)².

A measured q outside this interval means that errors are too large or that the model does not apply.

Here q = 1106 × 3/(121.2 × 12) = 2.281, inside the interval from 1 to 16. Trial values bracket D: D = 1.0 µm gives q = 2.10, and D = 1.2 µm gives 2.49. Repeated halving of the interval leads to

D = 1.096 µm, x₁ = 1.369, x₂ = 5.476,
F(x₁) = 0.3583, F(x₂) = 0.8174.

The wide channel now gives the time, and D gives the viscosity:

τ = 1/(Γ₂F(x₂)) = 1/(0.03059 × 0.8174) ≈ 40.0 ps,
ν = D²/τ = 1.0958²/40.0 = 0.0300 µm²/ps.

Since 1 µm²/ps = 1 m²/s, ν = 0.0300 m²/s, or 300 cm²/s. The mobility eτ/m is 1.05×10⁶ cm²/(V s).

The readings came from a finite-difference solution of the flow equation with ν = 0.030 m²/s and τ = 40 ps, rounded to 1 Ω and 0.1 Ω. The inversion recovers both. The tempting sum put ν about 4.5 % too high and τ about 11 % too low.

**Propagating the errors**

Take the logarithm of the resistance formula and vary it, with m and L fixed. Since δln xᵢ = δln Wᵢ − δln D,

δln Rᵢ = −δln n − δln Wᵢ − δln τ − gᵢ(δln Wᵢ − δln D),

where gᵢ = g(xᵢ). Collect the measured quantities on the left:

bᵢ ≡ δln Rᵢ + δln n + (1 + gᵢ)δln Wᵢ = −δln τ + gᵢ δln D.

With Δ = g₁ − g₂, subtracting the two equations gives

δln D = (b₁ − b₂)/Δ.

The first equation then gives δln τ = g₁δln D − b₁. Over the common denominator the terms g₁b₁ cancel:

δln τ = (g₂b₁ − g₁b₂)/Δ.

Finally ν = D²/τ gives δln ν = 2δln D − δln τ, or

δln ν = [(2 − g₂)b₁ − (2 − g₁)b₂]/Δ.

For the present channels g₁ = 1.154, g₂ = 0.223 and Δ = 0.930. A relative change of R₁ is multiplied by (2 − 0.223)/0.930 = 1.91 in ν and by 0.223/0.930 = 0.24 in τ. For R₂ the factors are −0.91 and −1.24. The narrow channel mainly informs ν, and the wide one mainly informs τ.

A density error enters b₁ and b₂ equally. Setting b₁ = b₂ = b gives δln ν = b and δln τ = −b: the density moves the two results by equal fractions in opposite directions.

The common offset needs care. It changes W₁ by 0.05/3 = 1.67 % and W₂ by 0.05/12 = 0.42 %, with the same sign. The sensitivities of ν to W₁ and W₂ are 1.91 × 2.154 = 4.11 and −0.91 × 1.223 = −1.11. The two effects belong to one source and are added with their signs before anything is squared:

4.11 × 1.67 % − 1.11 × 0.42 % = 6.4 %.

The contributions for one positive standard deviation of each source are:

- R₁: ν +1.91 %, τ +0.24 %
- R₂: ν −0.91 %, τ −1.24 %
- density: ν +1.00 %, τ −1.00 %
- common width offset: ν +6.39 %, τ +0.23 %

The four sources are independent, so their squares add. The totals are 6.8 % for ν and 1.6 % for τ:

ν = 0.0300 ± 0.0020 m²/s, τ = 40.0 ± 0.7 ps.

The width offset dominates the viscosity error. In τ its two parts, +0.86 % and −0.63 %, largely cancel, because the sensitivities to W₁ and W₂ are +0.52 and −1.52 and the relative offset is four times larger in the narrow channel.

The errors of ν and τ are themselves correlated. The covariance is the sum of the products of the contributions; divided by the two total errors it gives a correlation of +0.19. It is needed for any quantity that combines ν and τ.

These are first-order formulas. They were tested by inverting 40 000 sets of readings with Gaussian errors of the stated sizes. The spreads were 6.8 % and 1.6 %, with correlation +0.19, so linear propagation suffices here. The tempting sum's shift in τ, about 4 ps, is some six times the statistical error.

**Choosing the widths**

The denominator Δ shows when two channels are a poor pair. If both are narrow, the first two terms of the series give ⟨k⟩ ≈ 1 + p₂/p₁ = 1 + x²/5. Then 1/g ≈ 1/2 + x²/5, g ≈ 2 − 4x²/5, and

Δ ≈ (4/5)(x₂² − x₁²).

The response of ln τ to ln R₁ is g₂/Δ ≈ 5/[2(x₂² − x₁²)], which diverges as the channels shrink at fixed width ratio. The response of ln ν is (2 − g₂)/Δ ≈ x₂²/(x₂² − x₁²), which stays finite. For x₁ = 0.1 and x₂ = 0.2 the full formulas give 84 for τ and 1.3 for ν. The walls absorb the momentum before bulk relaxation can matter.

If both channels are wide, F ≈ 1 − 1/x gives g ≈ 1/x and Δ ≈ (x₂ − x₁)/(x₁x₂). The response of ln ν to ln R₁ is then

2/Δ ≈ 2x₁x₂/(x₂ − x₁),

while that of ln τ approaches x₁/(x₂ − x₁). For x₁ = 100 and x₂ = 200 the full values are 393 and 0.99. Viscosity is now a small edge correction to Ohm's law. The pair used here, with W₁ = 2.7D and W₂ = 11D, avoids both limits.

**What a diffuse wall does to the answer**

The parameters lie roughly in the regime of a clean GaAs electron gas near 20 K. One assumption at risk there is u = 0 at the wall. Its cost can be sized with a kinetic model. Let θ be the direction of an electron's velocity measured from the channel axis, v the Fermi speed, and h(y,θ) the shift of the distribution, scaled so that h = u cos θ for pure drift:

v sin θ ∂h/∂y = a cos θ − h/τ − (h − u cos θ)/τₑₑ,
u = (1/π)∫h cos θ dθ.

Electron-electron collisions, with time τₑₑ, preserve the drift. A diffuse wall sends electrons back with h = 0.

To find the viscosity, put h = u cos θ + s sin 2θ, with s small and slowly varying. The term v sin θ cos θ u′ = (v/2)u′ sin 2θ must balance −s sin 2θ/τₛ, where 1/τₛ = 1/τ + 1/τₑₑ, so s = −vτₛu′/2. Projecting v sin θ sin 2θ s′ onto cos θ gives vs′/2 = −(v²τₛ/4)u″. Comparison with the flow equation yields

ν = v²τₛ/4.

For v = 2.37×10⁵ m/s and ν = 0.030 m²/s, τₛ = 2.1 ps and the mean free path is vτₛ = 0.51 µm. This is a sixth of W₁ and nearly half of D.

With the same ν and τ, the kinetic model gives 799 Ω and 115.3 Ω instead of 1106 Ω and 121.2 Ω. Feeding these into the no-slip inversion returns ν = 0.0154 m²/s and τ = 39.5 ps. The viscosity is 49 % too low, about seven times the statistical error, while τ is 1 % too low.

The cause is slip. Replace u = 0 by u = b|u′| at the walls, with slip length b. Writing u = aτ[1 − A cosh(y/D)], the wall condition is 1 − A cosh x = (b/D)A sinh x. Solving for A and averaging gives

F_b = 1 − tanh x/{x[1 + (b/D) tanh x]}.

Fitting b to the narrow kinetic channel, with ν and τ known, gives b = 0.34 µm. This value predicts 115.1 Ω for the wide channel, against 115.3 Ω from the kinetic model and 121.2 Ω without slip. In a further test the mean free path was shortened at fixed ν, τ and W₁ by raising v. The flow in excess of the no-slip value was about 11 % at a quarter of the original path and just under 3 % at a sixteenth, close to a proportional decrease.

Making both channels wider does not remove the bias. For x ≫ 1,

F_b ≈ 1 − 1/[x(1 + b/D)],

which is the no-slip form with D replaced by D/(1 + b/D). With b/D = 0.31 the apparent viscosity remains too low, at about 1/1.31² = 0.58 of the true value. In wide kinetic channels the fitted b settles slightly lower, at 0.33 µm, and the factor is 0.59. The no-slip inversion needs b ≪ D as well as b ≪ W₁. Otherwise b is a third unknown, and a third width determines it only weakly. For widths of 3, 6 and 12 µm, independent errors of 1 % in the three resistances give first-order errors of about 57 % in ν and 120 % in b. If all channels are much wider than D, ν and b cannot be separated at all. An independent value of b, or a kinetic fit with known wall scattering, is then needed.

**Beside a real GaAs device**

A density of a few 10¹¹ cm⁻² and a mobility near 10⁶ cm²/(V s) are reasonable for such a gas. The rough estimate ħE_F/(kT)² = 2.4 ps for the electron-electron time has the same order as the 2.3 ps used in the kinetic model; the estimate supports no finer comparison. The largest departure sized here is the wall: a fully diffuse one moves the inferred ν by −49 % in this example, and partly specular edges are expected to slip more.

The other effects sized here are smaller. At 20 K, kT/E_F = 0.16, and thermal smearing raises ν by 8 % at fixed τₛ; this alters the link between ν and the collision time, not the inversion. A two-band estimate with a rough gap of 1.5 eV makes the mass 1.4 % heavier if only the in-plane Fermi energy is counted. The kinetic energy of confinement adds to this: about 9 meV in a single heterojunction at this density brings the shift to about 2.6 %, and the value depends on the well. Mass enters bᵢ as −δln m, so this lowers the inferred ν and raises τ, each by the same fraction as the mass shift. At a current of 0.1 µA the energy gained between the narrow channel's probes is 0.06 kT, which argues for weak heating. The kinetic model also gives all non-drift harmonics one relaxation rate. In a degenerate two-dimensional gas the odd ones can relax more slowly, and that effect is not sized here.

Values computed for the example and the checks

```
density 3.00e+11 cm^-2; mass 0.067 m_e
widths 3.0, 12.0 um; probe spacing 60 um
chosen nu 0.030 m^2/s; chosen tau 40.0 ps
readings R1 1106 ohm, R2 121.2 ohm
m/(n e^2) 792.54 ohm ps
ratio q 2.2814; upper limit 16.0
inferred D 1.0958 um
x1 1.3689, x2 5.4756
F1 0.3583, F2 0.8174
g1 1.1537, g2 0.2233, g1-g2 0.9304
inferred tau 40.001 ps
inferred nu 0.03002 m^2/s = 300.2 cm^2/s
mobility 1.050e+06 cm^2/Vs
log sensitivity to R1: nu +1.910, tau +0.240
log sensitivity to R2: nu -0.910, tau -1.240
log sensitivity to W1: nu +4.113, tau +0.517
log sensitivity to W2: nu -1.113, tau -1.517
log sensitivity to n: nu +1.000, tau -1.000
input errors: R 1.0 %, n 1.0 %, common W 0.05 um
error from R1: nu +1.91 %, tau +0.24 %
error from R2: nu -0.91 %, tau -1.24 %
error from density: nu +1.00 %, tau -1.00 %
error from common width: nu +6.39 %, tau +0.23 %
total error: nu 6.81 %, tau 1.63 %
absolute error: nu 0.00204 m^2/s, tau 0.651 ps
correlation of nu and tau errors +0.185
Monte Carlo: nu 6.83 %, tau 1.63 %, correlation +0.190
x=0.1,0.2: R1 amplification nu 1.34, tau 83.7
x=100,200: R1 amplification nu 393.0, tau 0.990
Fermi speed 2.372e+05 m/s; energy 10.72 meV
shear relaxation time 2.132 ps
shear mean free path 0.506 um
e-e time in kinetic model 2.252 ps
e-e time, rough hbar EF/(kT)^2 2.4 ps
kinetic R1 799.2 ohm, R2 115.26 ohm
no-slip fit to kinetic data: nu 0.01539 m^2/s, tau 39.52 ps
bias: nu -48.7 %, tau -1.2 %
slip length from narrow channel 0.340 um
wide R2: slip prediction 115.11, no-slip 121.19 ohm
R1 flow excess at path/4: 11.00 %, path/16: 2.78 %
temperature 20 K; kT/EF 0.161
thermal rise of nu at fixed shear time 8.4 %
rough gap 1.5 eV; mass shift 1.4 %
current 0.1 uA; eV/kT narrow channel 0.064
```
